# Why a Freestanding Monolayer Exciton Absorbs at Most Half the Light, part 2

A thin, passive, freestanding layer with one exciton resonance is lit from one side at normal incidence. The statement to be shown is that it absorbs at most half of the beam, and reaches one half when the light is on resonance and the radiative and nonradiative linewidths are equal. The opening numbers were these: with the radiative width held at 2 meV, nonradiative widths of 35, 2 and 0.2 meV give 10%, 50% and 17% absorption, while 1 and 4 meV both give 44%.

The layer is a sheet at $z=0$ in vacuum, with conductivity $\sigma$, admittance $y=Z_0\sigma/2$ and $Z_0=376.73$ ohm. Fields vary as $e^{-i\omega t}$, and $k=\omega/c$. Forward waves have $H=E/Z_0$, backward waves $H=-E/Z_0$. At the sheet $E$ is continuous and

$$
H(0^+)-H(0^-)=-K,\qquad K=\sigma E(0).
$$

For incident amplitude $E_0$, the reflection and transmission amplitudes are $r=-y/(1+y)$ and $t=1+r$, with $R=|r|^2$ and $T=|t|^2$. The power missing from these coherent beams is

$$
A=1-R-T=\frac{2\,\mathrm{Re}\,y}{|1+y|^2}\le\frac12,
$$

with equality only at $y=1$, or $\sigma=2/Z_0=5.309$ mS. The incident wave is a sum of even and odd two-sided illuminations, each carrying half the power. The odd one has no field at the sheet and is not absorbed.

The exciton has operators $b$, $b^\dagger$, frequency $\omega_0$, dipole $d$ for an area $\mathcal A$, and full widths $\Gamma_r$ (radiative) and $\Gamma_{nr}$ (nonradiative), with $\Gamma=\Gamma_r+\Gamma_{nr}$. Widths in meV are values of $\hbar\Gamma$. Its polarization per area $P$ obeys

$$
\ddot P+\Gamma_{nr}\dot P+\omega_0^2P=S\,E(0),\qquad
\Gamma_r=\frac{Z_0S}{2}=\frac{Z_0\omega_0d^2}{\hbar\mathcal A}.
$$

This gives $r=i\omega\Gamma_r/D$ with $D=\omega_0^2-\omega^2-i\omega\Gamma$, and

$$
A=\frac{2\Gamma_r\Gamma_{nr}}{\Gamma^2+q^2},\qquad q=\frac{\omega^2-\omega_0^2}{\omega},
$$

which is largest at $\omega=\omega_0$. A direct numerical solution of Maxwell's equations with a short pulse confirmed this formula.

### Equal linewidths

At $\omega=\omega_0$ the denominator is $D=-i\omega_0\Gamma$, and the amplitudes become

$$
r=-\frac{\Gamma_r}{\Gamma},\qquad t=1+r=\frac{\Gamma_{nr}}{\Gamma}.
$$

Hence

$$
R=\frac{\Gamma_r^2}{\Gamma^2},\qquad T=\frac{\Gamma_{nr}^2}{\Gamma^2},\qquad
A=\frac{2\Gamma_r\Gamma_{nr}}{\Gamma^2}.
$$

Their sum is $(\Gamma_r+\Gamma_{nr})^2/\Gamma^2=1$. To find the maximum, use $4\Gamma_r\Gamma_{nr}=(\Gamma_r+\Gamma_{nr})^2-(\Gamma_r-\Gamma_{nr})^2$:

$$
A(\omega_0)=\frac12-\frac{(\Gamma_r-\Gamma_{nr})^2}{2\Gamma^2}.
$$

This is at most one half, with equality when $\Gamma_r=\Gamma_{nr}$. Since $A(\omega)$ is largest at $\omega_0$, the statement is proved. If the widths are equal but $q\ne0$, the absorption is $2\Gamma_r^2/(4\Gamma_r^2+q^2)$, which is below one half.

The limits explain the opening numbers. When $\Gamma_{nr}\ll\Gamma_r$, the polarization grows until its radiated field nearly cancels the incident field at the sheet. The layer then acts as a mirror, and $A\approx2\Gamma_{nr}/\Gamma_r$ rises with the loss. When $\Gamma_{nr}\gg\Gamma_r$, the loss keeps the polarization small. The layer is nearly transparent, and $A\approx2\Gamma_r/\Gamma_{nr}$ falls with the loss. Between these limits lies the matched point, at which radiation and the nonradiative processes damp the polarization equally.

With $x=\Gamma_{nr}/\Gamma_r$ the absorption is $2x/(1+x)^2$, which does not change when $x$ is replaced by $1/x$. This is why nonradiative widths of 1 and 4 meV give equal absorption when the radiative width is 2 meV: they correspond to $x=\tfrac12$ and $x=2$. The reflected and transmitted fractions do change. They are exchanged.

### A suspended monolayer in numbers

The example uses rough typical values for a suspended MoSe2 monolayer at low temperature: resonance energy 1.65 eV (wavelength 751 nm), radiative width 2 meV and nonradiative width 1 meV. The total width is 3 meV. On resonance,

$$
r=-\frac23,\qquad t=\frac13,\qquad
R=0.444,\qquad T=0.111,\qquad A=\frac{2\times2\times1}{3^2}=0.444 .
$$

At resonance the bare oscillator, without its radiated field, has $y=\Gamma_r/\Gamma_{nr}=2$. The sheet conductance is $\sigma=2y/Z_0=4/(376.73\ \text{ohm})=10.6$ mS, twice the matched value of 5.31 mS. This layer conducts too well to absorb one half, and with $\Gamma_r$ fixed, some additional loss would raise its absorption.

With $\Gamma_r$ held at 2 meV, the resonant values are:

| $\hbar\Gamma_{nr}$ (meV) | $R$ | $T$ | $A$ |
|---|---|---|---|
| 0.2 | 0.826 | 0.008 | 0.165 |
| 1 | 0.444 | 0.111 | 0.444 |
| 2 | 0.250 | 0.250 | 0.500 |
| 4 | 0.111 | 0.444 | 0.444 |
| 35 | 0.003 | 0.895 | 0.102 |

The radiative width corresponds to a lifetime $1/\Gamma_r=0.329$ ps. The strength of the transition follows from $S=2\Gamma_r/Z_0$. A sheet of $N$ free electrons per area has $S=Ne^2/m_e$, and equating the two gives $N=0.57$ per nm². The squared dipole per area is $d^2/\mathcal A=\hbar\Gamma_r/(Z_0\omega_0)=0.0132\,e^2$.

### Absorbed light is not all heat

So far $A$ has meant the power missing from the coherent beams. Part of it may leave the layer as incoherent light. Suppose that

$$
\Gamma_{nr}=\Gamma_{pop}+2\gamma_\phi ,
$$

where $\Gamma_{pop}$ is the rate at which excitons are lost without emission, and $\gamma_\phi$ is the rate at which their phase is randomized without loss. The factor 2 appears because the amplitude $\beta=\langle b\rangle$ decays at the rate $\Gamma_{pop}/2+\gamma_\phi$ through these processes.

On resonance, in the frame that rotates with the light and with a real drive $\varepsilon$, the amplitude and the exciton number $n=\langle b^\dagger b\rangle$ obey

$$
\dot\beta=-\frac{\Gamma}{2}\beta+\varepsilon,\qquad
\dot n=-(\Gamma_r+\Gamma_{pop})\,n+2\varepsilon\beta .
$$

Dephasing is absent from the second equation because it does not change the number. In the steady state $\varepsilon=\Gamma\beta/2$, and so

$$
n=\frac{\Gamma\beta^2}{\Gamma_r+\Gamma_{pop}} .
$$

The incident photon rate $F$ follows from the reflected beam. Coherent emission has the rate $\Gamma_r\beta^2$, half of it to each side, so $\Gamma_r\beta^2/2=F\,\Gamma_r^2/\Gamma^2$ and $F=\Gamma^2\beta^2/(2\Gamma_r)$. The fraction of photons turned into heat is

$$
A_{heat}=\frac{\Gamma_{pop}\,n}{F}=\frac{2\Gamma_r\Gamma_{pop}}{\Gamma(\Gamma_r+\Gamma_{pop})} .
$$

Incoherent emission comes from the excess number $n-\beta^2=2\gamma_\phi\beta^2/(\Gamma_r+\Gamma_{pop})$:

$$
A_{lum}=\frac{\Gamma_r(n-\beta^2)}{F}=\frac{2\Gamma_r^2\,(2\gamma_\phi)}{\Gamma^2(\Gamma_r+\Gamma_{pop})} .
$$

The sum has the numerator $2\Gamma_r(\Gamma\Gamma_{pop}+2\gamma_\phi\Gamma_r)$. Writing out $\Gamma$ shows that the bracket equals $(\Gamma_r+\Gamma_{pop})(\Gamma_{pop}+2\gamma_\phi)$, so the sum is $2\Gamma_r\Gamma_{nr}/\Gamma^2=A$. Heat alone therefore also stays at or below one half.

If the 1 meV of the example consists of 0.5 meV population loss and 0.5 meV from $2\gamma_\phi$, then $A_{heat}=2\times2\times0.5/(3\times2.5)=0.267$ and $A_{lum}=0.178$. The steady state of the corresponding quantum master equation, solved numerically for weak drive, gives the same values. The model assumes that dephased excitons still radiate at the rate $\Gamma_r$. Excitons scattered to momenta too large for emission do not, and the division between heat and light then changes.

### Corrections to the sheet with one resonance

**Other transitions.** Far from their own resonances they act as a lossless background of permittivity $\epsilon$ in a layer of thickness $d_L$. Their current is $K=-i\omega\epsilon_0(\epsilon-1)d_LE$, which adds $-ib$ to $y$, with $b=kd_L(\epsilon-1)/2$. For $d_L=0.65$ nm and a rough $\epsilon=20$, $kd_L=0.0054$ and $b=0.052$. Solving $r=-y/(1+y)$ for $y$ and inserting $r=i\omega\Gamma_r/D$ gives, for the exciton alone, $y=-r/(1+r)=\Gamma_r/(\Gamma_{nr}-iq)$. The ceiling still requires a total $y=1$, so

$$
\Gamma_{nr}-iq=\frac{\Gamma_r}{1+ib}=\frac{\Gamma_r(1-ib)}{1+b^2}.
$$

The maximum remains one half. The matched width becomes $\Gamma_r/(1+b^2)$, or 1.995 meV, and the matched peak moves up by about $q/2$, or 0.05 meV. The B exciton, placed 200 meV higher with $\hbar\Gamma_r=2$ meV and $\hbar\Gamma_{nr}=10$ meV, leaves the 0.444 of the example unchanged to the digits given.

**Thickness.** In a layer of finite thickness the odd wave is zero at the centre plane but not beside it. With incoming amplitudes $a$ and $-a$, the field without the layer is $2ia\sin kz\approx2iakz$. The layer changes this field by a relative amount of order $|\epsilon|(kd_L)^2$. At the match, where $|\epsilon|\approx2/(kd_L)$ as shown below, this is of order $kd_L$ and small, so the same field can be used inside at leading order. The absorbed power per area is

$$
\frac{\omega\epsilon_0\epsilon''}{2}\int_{-d_L/2}^{d_L/2}4a^2k^2z^2\,dz=\frac{\omega\epsilon_0\epsilon''a^2k^2d_L^3}{6}.
$$

Divided by the incoming $a^2/Z_0$, this is $(kd_L)^3\epsilon''/6$. At the match, $y=1$ means $\epsilon''=2/(kd_L)$, so the odd wave is absorbed to the fraction $(kd_L)^2/3$. It carries half the power, and the maximum near the match rises to $\tfrac12+(kd_L)^2/6$ at leading order. The excess is $4.9\times10^{-6}$. A uniform slab with all internal reflections, optimized over detuning and $\Gamma_{nr}$ near the match, gives the same excess. The slab also has an internal resonance of the odd wave at $\epsilon\approx(\pi/kd_L)^2$, where the excess is slightly larger, $2(kd_L)^2/\pi^2=6.0\times10^{-6}$. That point needs $\hbar\Gamma_{nr}\approx5\times10^{-6}$ meV and has no bearing on a real layer. The uniform slab is itself a rough picture of a single layer.

**Uneven resonance energy.** Suppose that the energy varies in stripes much narrower than the wavelength. If the stripes run parallel to the field, the field is nearly the same in all of them, and the light responds approximately to the average of $y$. A Gaussian spread of 1 meV full width then lowers $y$ at the line centre from 2 to 1.411, and $A=2\times1.411/2.411^2$ rises to 0.485. The rise occurs because the spread brings $y$ closer to the matched value 1. A much larger spread would carry $y$ below $\tfrac12$ and lower $A$ under its starting value. At the line centre, a layer that starts with $y<1$ absorbs less with any such spread, though in the wings of the line it can absorb more. If the stripes run across the field, charge collects at their edges until the current is nearly the same in all of them. The light then responds to the average of $1/y=(\Gamma_{nr}-iq)/\Gamma_r$. For a symmetric spread the term with $q$ averages to zero near resonance, so $y$ stays close to 2 and $A$ close to 0.444. The effect of uneven energy thus depends on its pattern as well as its spread.

Both averages are limiting cases. In irregular stripes some tens of nanometres wide, the remaining variation of the field or the current changes these values of $A$ by about 0.01. The averages also treat the response as local, so the stripes must not be too narrow for the exciton either. An exciton of mass $M$ confined to a width $w$ has the kinetic energy $\pi^2\hbar^2/(2Mw^2)$. For a rough $M$ of 1.1 electron masses this reaches 1 meV at $w\approx18$ nm. In much narrower stripes the exciton spreads over several of them and averages their energies, so that for stripes along the field $y$ stays closer to 2.

**Filling.** Suppose that every absorbed photon feeds a reservoir of excitons with a rough lifetime of 1 ns. At 1 W/cm² the density is $A$ times the photon flux times the lifetime, $1.7\times10^9$ per cm². With a rough exciton radius of 1.2 nm, the excitons cover a fraction $8\times10^{-5}$ of the area. This fraction grows in proportion to intensity and lifetime. The linear response assumed here needs more than a small fraction: interactions between excitons shift the line by very roughly the binding energy times the fraction, and this shift must be small against the linewidth. With a rough binding energy of 0.5 eV the shift here is of order 0.01 to 0.1 meV, and it would reach half the 3 meV width at a fraction of order $10^{-3}$ to $10^{-2}$.

### Real layers

The chosen widths describe a clean suspended layer at low temperature, and they are rough. Near room temperature a nonradiative width of about 35 meV is more typical. With $\Gamma_r$ unchanged, the model then gives 0.10 in place of 0.44. This change is larger than any of the corrections to $A$ estimated in the previous section for the chosen values.

A layer that rests on a substrate breaks the assumption of a freestanding layer. Let a thick transparent substrate of index $n_s$ fill the right side. The transmitted magnetic field is then $n_stE_0/Z_0$, and the jump condition becomes $n_st-(1-r)=-2yt$. With $r=t-1$ this gives

$$
t=\frac{2}{1+n_s+2y},\qquad A=2\,\mathrm{Re}\,y\,|t|^2=\frac{8\,\mathrm{Re}\,y}{|1+n_s+2y|^2}.
$$

The maximum lies at $2y=1+n_s$ and equals $1/(1+n_s)$, which is below one half. For light arriving through the substrate, the incident wave has magnetic field $n_sE_0/Z_0$, and the jump condition is $t-n_s(1-r)=-2yt$. Then $t=2n_s/(1+n_s+2y)$. The incident power is larger by the factor $n_s$, so $A=2\,\mathrm{Re}\,y\,|t|^2/n_s$, with maximum $n_s/(1+n_s)$. This exceeds one half. Equal media on both sides are thus a condition of the theorem.

For a freestanding layer with a uniform resonance energy, lit on resonance and with fixed $\Gamma_r$, reducing the nonradiative width raises the absorption as long as $\Gamma_{nr}>\Gamma_r$. Below that point, further reduction of the loss turns the absorber into a mirror. An uneven resonance energy can prevent this. With the 1 meV spread used above and stripes along the field, the average of $y$ at the line centre stays finite as $\Gamma_{nr}$ goes to zero. The averaged sheet then has $A$ of about 0.38 instead of zero. This is an idealized value for the power missing from the coherent beams: in irregular stripes some tens of nanometres wide it is somewhat lower, roughly 0.3 to 0.37. It is not absorption. The absorbed power is proportional to $\Gamma_{nr}$, so as $\Gamma_{nr}$ goes to zero in stripes of fixed width, all of the missing power is scattered into other directions. The numerical output below lists most of the values used here.

## Calculated quantities

```
TESTS
Even / odd two-sided absorption at y=1: 1.0000 / 0.0000
Quantum boson vs oscillator, largest difference: 3.3e-10
Maxwell pulse vs formula, largest difference in A: 1.2e-04
Pulse A on resonance, Gn/Gr = 1 and 3: 0.5000, 0.3751
Finite slab vs sheet, largest difference in A: 3.5e-04
EXAMPLE (rough values, suspended MoSe2, low temperature)
Resonance energy: 1.650 eV; wavelength: 751.4 nm
Radiative width: 2.00 meV; nonradiative width: 1.00 meV
Total width: 3.00 meV; slab half-height width: 3.000 meV
Radiative lifetime: 0.329 ps
Vacuum impedance: 376.73 ohm
Sheet conductance for A = 1/2: 5.309 mS
Sheet conductance on resonance, example: 10.618 mS
Oscillator strength per area: 0.572 free electrons/nm2
Squared dipole per area / e^2: 0.0132 (no unit)
On resonance: Gn (meV), R, T, A
    0.2  0.8264  0.0083  0.1653
    1.0  0.4444  0.1111  0.4444
    2.0  0.2500  0.2500  0.5000
    4.0  0.1111  0.4444  0.4444
   35.0  0.0029  0.8948  0.1023
The last row is a rough width near 300 K: 35 meV
NEGLECTED EFFECTS
Thickness: 0.65 nm; k*d: 0.00544
Slab ceiling minus 1/2: 4.92e-06; (kd)^2/6: 4.92e-06
Slab matched nonradiative width: 2.0000 meV
Background permittivity: 20; b: 0.0516
Background: peak shift 0.0515 meV, matched Gn 1.9947 meV
B exciton: offset 200 meV, Gr 2 meV, Gn 10 meV
B exciton y at A resonance: 1.1e-04 -4.7e-03 i
A without / with B exciton: 0.44444 / 0.44444
Inhomogeneous width: 1.0 meV; y: 1.411; A: 0.4855
Dephasing case: population loss 0.50 meV, 2*dephasing 0.50 meV
Lost from beams: 0.4444; heat: 0.2667; luminescence: 0.1778
Intensity: 1.0 W/cm2; reservoir lifetime: 1.0 ns
Reservoir density: 1.68e+09 /cm2; exciton radius: 1.2 nm
Area fraction filled by excitons: 7.6e-05
```
